# Variance correction to endpoint-average redox free energies in non-Gaussian solvents: a program that tests the result

```python
"""
Result under test, for a vertical redox gap X = H1 - H0 and H(lam) = H0 + lam*X:
    A1 - A0 = (<X>_0 + <X>_1)/2 + (var_1 - var_0)/(12 kT) + remainder,
    remainder = integral of lam^2 (1-lam)^2 kappa5(lam) / (24 kT^4), lam = 0..1.
<X>_lam, var_lam, kappa_n: mean, variance and cumulants of X at coupling lam.
Solvent model: structures a and b, weights w at lam=0, harmonic coordinate q,
gap = m + g*q, reorganisation energy reorg = g^2/(2*stiffness).
Errors are estimate minus exact. Energies are in eV and lengths in nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

temperature = 298.15
kT = const.k * temperature / const.e
beta = 1 / kT
weight_b = 0.20
gap_mean = np.array([2.10, 2.08])
reorg = np.array([0.80, 0.85])
model = (weight_b, gap_mean, reorg)
q = np.linspace(-4.0, 3.0, 2001)
stiffness = 1.0


def boltzmann(lam, params):
    """Gap values, probabilities and log partition sum from the energies."""
    wb, m, lam_s = params
    g = np.sqrt(2 * lam_s * stiffness)
    offset = -kT * np.log(np.array([1 - wb, wb]))
    gap = m[:, None] + g[:, None] * q
    energy = offset[:, None] + stiffness * q**2 / 2 + lam * gap
    lowest = energy.min()
    factor = np.exp(-beta * (energy - lowest))
    total = factor.sum()
    return gap, factor / total, np.log(total) - beta * lowest


def moments(lam, params):
    """Mean and central moments 2 to 5 of the gap."""
    gap, prob, _ = boltzmann(lam, params)
    mean = np.sum(prob * gap)
    return [mean] + [np.sum(prob * (gap - mean)**n) for n in range(2, 6)]


def free_energy(params):
    """Exact free energy difference from the ratio of partition sums."""
    return -kT * (boltzmann(1, params)[2] - boltzmann(0, params)[2])


def populations(lam, params):
    """Closed form for the populations of the two structures."""
    wb, m, lam_s = params
    p = np.array([1 - wb, wb]) * np.exp(-beta * (lam * m - lam**2 * lam_s))
    return p / p.sum()


def estimates(params, panels=1):
    """Trapezoid estimate and variance-corrected estimate."""
    data = [moments(x, params) for x in np.linspace(0, 1, panels + 1)]
    f = np.array([d[0] for d in data])
    trap = (f.sum() - (f[0] + f[-1]) / 2) / panels
    return trap, trap + (data[-1][1] - data[0][1]) / (12 * kT * panels**2)


# Closed forms of the solvent model against direct Boltzmann sums
for lam in (0.0, 0.35, 1.0):
    p = populations(lam, model)
    centre = gap_mean - 2 * lam * reorg
    mean = p @ centre
    variance = p @ (2 * reorg * kT) + p @ (centre - mean)**2
    direct = moments(lam, model)
    assert np.allclose(boltzmann(lam, model)[1].sum(axis=1), p, atol=1e-10)
    assert abs(mean - direct[0]) < 1e-10
    assert abs(variance - direct[1]) < 1e-10
    step = 1e-4
    slope = (moments(lam + step, model)[0]
             - moments(lam - step, model)[0]) / (2 * step)
    assert abs(slope + beta * direct[1]) < 1e-6
exact = free_energy(model)
closed = -kT * np.log(np.array([1 - weight_b, weight_b])
                      @ np.exp(-beta * (gap_mean - reorg)))
assert abs(exact - closed) < 1e-10

# Coupling integral and exact error integrals
nodes, node_weights = np.polynomial.legendre.leggauss(40)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2
path = np.array([moments(x, model) for x in nodes])
kappa3 = path[:, 2]
kappa5 = path[:, 4] - 10 * path[:, 2] * path[:, 1]
assert abs(node_weights @ path[:, 0] - exact) < 1e-10
trap, corrected = estimates(model)
error_trap, error_corr = trap - exact, corrected - exact
bubble = nodes * (1 - nodes)
integral3 = beta**2 / 2 * (node_weights @ (bubble * kappa3))
integral5 = -beta**4 / 24 * (node_weights @ (bubble**2 * kappa5))
assert abs(error_trap - integral3) < 1e-9
assert abs(error_corr - integral5) < 1e-9
assert abs(error_corr) < abs(error_trap) / 3

# Gaussian limit: the trapezoid estimate is already exact
gaussian = (0.2, np.array([2.1, 2.1]), np.array([0.8, 0.8]))
assert abs(estimates(gaussian)[0] - free_energy(gaussian)) < 1e-10

# Order of the error when gap fluctuations are scaled down
mp.mp.dps = 60


def scaled_errors(scale):
    s = mp.mpf(scale)
    kt = mp.mpf(kT)
    ws = [1 - mp.mpf(weight_b), mp.mpf(weight_b)]

    def a(x):
        return -kt * mp.log(sum(
            w * mp.exp((-x * s * mp.mpf(m) + x**2 * s**2 * mp.mpf(r)) / kt)
            for w, m, r in zip(ws, gap_mean, reorg)))
    difference = a(mp.mpf(1)) - a(mp.mpf(0))
    average = (mp.diff(a, 0) + mp.diff(a, 1)) / 2
    var0, var1 = -kt * mp.diff(a, 0, 2), -kt * mp.diff(a, 1, 2)
    return (average - difference,
            average + (var1 - var0) / (12 * kt) - difference)


coarse, fine = scaled_errors('0.001'), scaled_errors('0.0005')
orders = [float(mp.log(abs(c / f), 2)) for c, f in zip(coarse, fine)]
assert abs(orders[0] - 3) < 0.05 and abs(orders[1] - 5) < 0.05

# Order of the error in the number of panels
panel8 = np.array(estimates(model, 8)) - exact
panel16 = np.array(estimates(model, 16)) - exact
panel_ratio = panel8 / panel16
assert abs(panel_ratio[0] - 4) < 0.1 and abs(panel_ratio[1] - 16) < 1
two_panel = np.array(estimates(model, 2)) - exact
assert abs(two_panel[1]) < abs(error_corr)

# Counterexample: a sharp structural change centred on the endpoint
jump = 0.80
ratio_b = np.exp(-beta * jump)
sharp = (ratio_b / (1 + ratio_b), np.array([2.1, 2.1 - jump]),
         np.array([0.8, 0.8]))
sharp_errors = np.array(estimates(sharp)) - free_energy(sharp)
assert abs(sharp_errors[1]) > abs(sharp_errors[0])

# Sampling noise of the correction
samples, repeats = 400, 3000
rng = np.random.default_rng(7)
end = [moments(0, model), moments(1, model)]
correction = (end[1][1] - end[0][1]) / (12 * kT)
noise = np.sqrt(sum((d[3] - d[1]**2) / samples for d in end)) / (12 * kT)
sample_var = []
for lam in (0, 1):
    in_b = rng.random((repeats, samples)) < populations(lam, model)[1]
    s = in_b.astype(int)
    x = rng.normal((gap_mean - 2 * lam * reorg)[s],
                   np.sqrt(2 * reorg * kT)[s])
    sample_var.append(x.var(axis=1, ddof=1))
noise_sampled = np.std(sample_var[1] - sample_var[0]) / (12 * kT)
assert abs(noise_sampled / noise - 1) < 0.06
samples_needed = samples * (4 * noise / correction)**2

# Runs trapped in the majority structure of each redox state
p0, p1 = populations(0, model), populations(1, model)
s0, s1 = int(np.argmax(p0)), int(np.argmax(p1))
trapped = (gap_mean[s0] + gap_mean[s1] - 2 * reorg[s1]) / 2
trapped += (reorg[s1] - reorg[s0]) / 6

# Quantum oscillator: free energy shift and ordinary variance
quantum = 0.080
levels = 140
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
coupling = np.sqrt(reorg[0] * quantum) * (ladder + ladder.T)
h0 = np.diag(quantum * (np.arange(levels) + 0.5))
e0 = np.diag(h0)
e1 = np.linalg.eigvalsh(h0 + coupling)
shift = -kT * np.log(np.exp(-beta * e1).sum() / np.exp(-beta * e0).sum())
assert abs(shift + reorg[0]) < 1e-6
occupation = np.exp(-beta * e0) / np.exp(-beta * e0).sum()
half = quantum / (2 * kT)
growth = half / np.tanh(half)
var_quantum = occupation @ np.diag(coupling @ coupling)
assert abs(var_quantum / (2 * reorg[0] * kT) - growth) < 1e-6
quantum_change = (growth - 1) * ((p1 - p0) @ reorg) / 6

# Periodic-cell estimate for charge -1 going to 0
cell, radius, permittivity = 1.25, 0.22, 78.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def lattice_constant(eta):
    """Minus the potential at a unit ion in a neutralised unit cube."""
    n = np.arange(-6, 7)
    r2 = sum(v**2 for v in np.meshgrid(n, n, n)).ravel()
    r2 = r2[r2 > 0].astype(float)
    real = np.sum(erfc(eta * np.sqrt(r2)) / np.sqrt(r2))
    reciprocal = np.sum(np.exp(-np.pi**2 * r2 / eta**2) / (np.pi * r2))
    return -(real + reciprocal - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


alpha = lattice_constant(2.0)
assert abs(alpha - lattice_constant(2.6)) < 1e-10
sphere = quad(lambda r: 4 * np.pi * (r - r**2 / radius), 0, radius)[0]
assert abs(sphere - 2 * np.pi * radius**2 / 3) < 1e-12
cell_lattice = coulomb * alpha / (2 * permittivity * cell)
cell_cavity = coulomb * (1 - 1 / permittivity) * sphere / cell**3


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Temperature", temperature, "K", 2)
show("Thermal energy kT", kT, "eV", 6)
show("Mean gap at lam=0, structure a", gap_mean[0], "eV", 2)
show("Mean gap at lam=0, structure b", gap_mean[1], "eV", 2)
show("Reorganisation energy a", reorg[0], "eV", 2)
show("Reorganisation energy b", reorg[1], "eV", 2)
show("Population of b, reduced", p0[1])
show("Population of b, oxidised", p1[1])
show("Mean gap, reduced", end[0][0], "eV", 5)
show("Mean gap, oxidised", end[1][0], "eV", 5)
show("Gap variance, reduced", end[0][1], "eV^2", 6)
show("Gap variance, oxidised", end[1][1], "eV^2", 6)
show("Exact free energy difference", exact, "eV", 5)
show("Endpoint average", trap, "eV", 5)
show("Variance correction", correction, "eV", 5)
show("Corrected estimate", corrected, "eV", 5)
show("Endpoint-average error", 1e3 * error_trap, "meV", 2)
show("Corrected error", 1e3 * error_corr, "meV", 2)
show("Third-cumulant error integral", 1e3 * integral3, "meV", 2)
show("Fifth-cumulant error integral", 1e3 * integral5, "meV", 2)
show("Two-panel trapezoid error", 1e3 * two_panel[0], "meV", 3)
show("Two-panel corrected error", 1e3 * two_panel[1], "meV", 3)
show("Fluctuation order, trapezoid", orders[0], "", 3)
show("Fluctuation order, corrected", orders[1], "", 3)
show("Error ratio 8 to 16 panels, trapezoid", panel_ratio[0], "", 3)
show("Error ratio 8 to 16 panels, corrected", panel_ratio[1], "", 3)
show("Counterexample gap difference a-b", jump, "eV", 2)
show("Counterexample trapezoid error", sharp_errors[0], "eV")
show("Counterexample corrected error", sharp_errors[1], "eV")
print("Independent samples per endpoint:", samples)
show("Correction noise, formula", 1e3 * noise, "meV", 2)
show("Correction noise, sampled", 1e3 * noise_sampled, "meV", 2)
show("Samples for noise = correction/4", samples_needed, "", 0)
show("Trapped-run corrected error", 1e3 * (trapped - exact), "meV", 2)
show("Libration quantum (rough)", quantum, "eV", 3)
show("Quantum variance growth factor", growth, "", 3)
show("Quantum change of correction", 1e3 * quantum_change, "meV", 2)
show("Cell edge", cell, "nm", 2)
show("Ion cavity radius (rough)", radius, "nm", 2)
show("Relative permittivity (rough)", permittivity, "", 0)
show("Cubic lattice constant alpha", alpha, "", 6)
show("Cell error, lattice term", 1e3 * cell_lattice, "meV", 1)
show("Cell error, cavity term", 1e3 * cell_cavity, "meV", 1)
show("Cell error, total", 1e3 * (cell_lattice + cell_cavity), "meV", 1)
print("all tests passed")
```

Printed output:

```
Temperature: 298.15 K
Thermal energy kT: 0.025693 eV
Mean gap at lam=0, structure a: 2.10 eV
Mean gap at lam=0, structure b: 2.08 eV
Reorganisation energy a: 0.80 eV
Reorganisation energy b: 0.85 eV
Population of b, reduced: 0.2000
Population of b, oxidised: 0.7922
Mean gap, reduced: 2.09600 eV
Mean gap, oxidised: 0.40494 eV
Gap variance, reduced: 0.041686 eV^2
Gap variance, oxidised: 0.045514 eV^2
Exact free energy difference: 1.26537 eV
Endpoint average: 1.25047 eV
Variance correction: 0.01242 eV
Corrected estimate: 1.26288 eV
Endpoint-average error: -14.90 meV
Corrected error: -2.48 meV
Third-cumulant error integral: -14.90 meV
Fifth-cumulant error integral: -2.48 meV
Two-panel trapezoid error: -3.259 meV
Two-panel corrected error: -0.155 meV
Fluctuation order, trapezoid: 3.002
Fluctuation order, corrected: 5.002
Error ratio 8 to 16 panels, trapezoid: 4.007
Error ratio 8 to 16 panels, corrected: 16.121
Counterexample gap difference a-b: 0.80 eV
Counterexample trapezoid error: -0.1822 eV
Counterexample corrected error: 0.3368 eV
Independent samples per endpoint: 400
Correction noise, formula: 14.14 meV
Correction noise, sampled: 14.20 meV
Samples for noise = correction/4: 8303
Trapped-run corrected error: -17.03 meV
Libration quantum (rough): 0.080 eV
Quantum variance growth factor: 1.702
Quantum change of correction: 3.46 meV
Cell edge: 1.25 nm
Ion cavity radius (rough): 0.22 nm
Relative permittivity (rough): 78
Cubic lattice constant alpha: 2.837297
Cell error, lattice term: 21.0 meV
Cell error, cavity term: 73.8 meV
Cell error, total: 94.7 meV
all tests passed
```
